# SrTiO3 stability region and the line between its (001) terminations

## Problem

A crystal of SrTiO$_3$ is in equilibrium with reservoirs of strontium, titanium and oxygen. Their chemical potentials are measured from strontium metal, titanium metal and half an O$_2$ molecule:

$$x=\Delta\mu_{\rm Sr},\qquad u=\Delta\mu_{\rm Ti},\qquad y=\Delta\mu_{\rm O}.$$

Each must be zero or negative, since otherwise the element itself would form. For oxygen, $y=0$ is a formal upper limit: O$_2$ gas at 1 bar has $y\approx-0.27$ eV at 300 K and $y\approx-1.1$ eV at 1000 K. Formation energies per formula unit, taken from the same elemental references, are $H_S$ for SrO, $H_T$ for TiO$_2$ and $H_P$ for the perovskite SrTiO$_3$. A negative value means that energy is released.

Along [001] the crystal is a stack of alternating SrO and TiO$_2$ layers, so a flat, unreconstructed (001) face ends in one or the other. The tasks are:

1. Find the region of the $(x,y)$ plane in which SrTiO$_3$ is stable against SrO, TiO$_2$ and the elements.
2. Find the line on which the two terminations have equal surface energy, and say which is favoured on each side.
3. State when this line crosses the stable region.

For numbers, use a bond model. Relative to the elements, each nearest-neighbour Ti–O bond lowers the energy by $\varepsilon_T=1.7$ eV and each nearest-neighbour Sr–O bond by $\varepsilon_S=0.6$ eV. In the bulk, Ti has 6 oxygen neighbours and Sr has 12. The separate oxides are described by independent inputs, $H_S=-6.0$ eV and $H_T=-10.0$ eV. The bond rule is used only for the perovskite and its slabs; applied to the six-coordinated oxides it would give $-6\varepsilon_S=-3.6$ eV for SrO and $-6\varepsilon_T=-10.2$ eV for TiO$_2$. The position of the dividing line within the stable region therefore rests on these separate inputs. The lattice constant is 4.0 Å.

These are round model parameters, so the results illustrate the thermodynamics and do not predict the real material. The electronvolt is the natural unit here. Vibrational and pressure–volume terms of the solids are neglected; to include them, one replaces energies by Gibbs energies. Surface energies are given per $1\times1$ cell of one face.

## A first estimate by scaling

The bulk bonds give

$$H_P=-(6\varepsilon_T+12\varepsilon_S)=-(10.2+7.2)\ \text{eV}=-17.4\ \text{eV}.$$

Forming the perovskite from its two oxides therefore releases

$$D=H_S+H_T-H_P=(-6.0-10.0+17.4)\ \text{eV}=1.4\ \text{eV}.$$

The two terminations differ by whole SrO units, so the relevant variable should be the chemical potential of such a unit,

$$s=x+y.$$

When the crystal coexists with solid SrO, a unit of SrO is worth $s=H_S=-6.0$ eV. When it coexists with TiO$_2$, taking a unit of SrO out of SrTiO$_3$ leaves TiO$_2$ behind, so the unit is worth $s=H_P-H_T=-7.4$ eV. The available range is $D$.

The scale of the surface energy follows from the bonds cut in cleaving the crystal between an SrO and a TiO$_2$ layer. Per cell, one Ti–O bond and four Sr–O bonds cross this gap. The cost is

$$\varepsilon_T+4\varepsilon_S=(1.7+2.4)\ \text{eV}=4.1\ \text{eV},$$

or about 2 eV for each of the two new faces.

To place the dividing line, suppose that each face costs the same when it coexists with its own oxide: the SrO face with solid SrO, and the TiO$_2$ face with solid TiO$_2$. The situation is then symmetric between the two ends of the range, and the line lies in the middle:

$$s_{\rm est}=\frac{-6.0-7.4}{2}\ \text{eV}=-6.7\ \text{eV}.$$

The symmetry is an assumption. Both faces cost about 2 eV, but the range of $s$ is only 1.4 eV, so a moderate imbalance between them could shift the line considerably. Only the full calculation can decide this.

## Exact solution within the model

### Two free potentials

Equilibrium with the crystal means that exchanging one formula unit with the reservoirs costs nothing. Hence

$$x+u+3y=H_P,\qquad\text{so}\qquad u=H_P-x-3y. \tag{1}$$

Of the three potentials, two remain free, and $x$ and $y$ are kept.

### The two precipitation edges

Making one unit of SrO from the reservoirs changes the grand potential by $H_S-x-y$. SrO does not precipitate if this change is not negative:

$$x+y\le H_S. \tag{2}$$

For TiO$_2$ the same argument gives $u+2y\le H_T$. Inserting (1),

$$H_P-x-3y+2y\le H_T
\quad\Longrightarrow\quad
H_P-(x+y)\le H_T
\quad\Longrightarrow\quad
x+y\ge H_P-H_T. \tag{3}$$

Together,

$$H_P-H_T\le s\le H_S,\qquad -7.4\ \text{eV}\le s\le-6.0\ \text{eV}. \tag{4}$$

In the $(x,y)$ plane this is a strip between two parallel lines of slope $-1$. The difference of its limits is $H_S-H_P+H_T=D$. The strip exists only if $D>0$, that is, if the perovskite is stable against decomposition into its two oxides.

### Closing the strip

The two oxides alone do not bound a finite region, because one can move along the strip by raising $x$ and lowering $y$ equally. The elements close it. Oxygen gives $y\le0$. Titanium metal gives $u\le0$; with $x=s-y$ in (1),

$$u=H_P-(s-y)-3y=H_P-s-2y\le0
\quad\Longrightarrow\quad
y\ge\frac{H_P-s}{2}. \tag{5}$$

Strontium metal gives $x=s-y\le0$, or $y\ge s$. This is no stricter than (5) if

$$s\le\frac{H_P-s}{2}
\quad\Longleftrightarrow\quad
3s\le H_P
\quad\Longleftrightarrow\quad
s\le\frac{H_P}{3}=-5.8\ \text{eV}.$$

The whole strip has $s\le-6.0$ eV, so strontium metal does not cut it. The region is a quadrilateral. On the TiO$_2$ edge, (5) gives

$$y=\frac{-17.4+7.4}{2}\ \text{eV}=-5.0\ \text{eV},\qquad x=(-7.4+5.0)\ \text{eV}=-2.4\ \text{eV}.$$

On the SrO edge,

$$y=\frac{-17.4+6.0}{2}\ \text{eV}=-5.7\ \text{eV},\qquad x=(-6.0+5.7)\ \text{eV}=-0.3\ \text{eV}.$$

The corners, in eV, are therefore

| Edge | Oxygen-rich end $(x,y)$ | Titanium-metal end $(x,y)$ |
|---|---|---|
| TiO$_2$ | $(-7.4,\,0)$ | $(-2.4,\,-5.0)$ |
| SrO | $(-6.0,\,0)$ | $(-0.3,\,-5.7)$ |

This is the region for the phases listed in the problem. Another compound cannot enlarge it, because it adds an inequality; it may leave the region unchanged, cut it, or remove it entirely. Suppose that Sr$_2$TiO$_4$ is lower in energy by $g>0$ than SrTiO$_3$ plus SrO. It is absent if

$$2x+u+4y\le H_P+H_S-g.$$

By (1) the left side is $2x+(H_P-x-3y)+4y=H_P+s$, so

$$s\le H_S-g. \tag{6}$$

For $g>D$ no stable region remains. For a model value $g=0.2$ eV, again an independent input that does not follow from the bond rule, the upper edge moves from $-6.0$ to $-6.2$ eV. Sr$_2$TiO$_4$ then precipitates before SrO does. Reduced oxides such as Ti$_2$O$_3$ are left out here. For that compound, with formation energy $H_R$, the condition $2u+3y\le H_R$ becomes $y\ge2(H_P-s)-H_R$, which may cut off the oxygen-poor end. Likewise SrO$_2$, with formation energy $H_X$, requires $x+2y\le H_X$, that is $y\le H_X-s$, which may cut off the oxygen-rich end.

### Surface energies

Take a slab with the same termination on both sides, thick enough for its faces not to interact. It contains $N_{\rm Sr}$, $N_{\rm Ti}$ and $N_{\rm O}$ atoms per $1\times1$ cell and has energy $E$ relative to the elements. The surface energy is the slab energy minus the value of its atoms in the reservoirs, divided between two faces:

$$\Omega=\tfrac12\left(E-N_{\rm Sr}x-N_{\rm Ti}u-N_{\rm O}y\right).$$

Eliminating $u$ with (1) and collecting the terms in $x$ and $y$,

$$\Omega=\tfrac12\left[E-N_{\rm Ti}H_P-(N_{\rm Sr}-N_{\rm Ti})x-(N_{\rm O}-3N_{\rm Ti})y\right]. \tag{7}$$

An SrO-terminated slab with $n$ TiO$_2$ layers has $n+1$ SrO layers. Thus $N_{\rm Sr}-N_{\rm Ti}=1$ and $N_{\rm O}-3N_{\rm Ti}=(3n+1)-3n=1$.

A TiO$_2$-terminated slab with $n$ SrO layers has $n+1$ TiO$_2$ layers. Thus $N_{\rm Sr}-N_{\rm Ti}=-1$ and $N_{\rm O}-3N_{\rm Ti}=(3n+2)-3(n+1)=-1$.

In both cases $x$ and $y$ enter through their sum alone. With $\varphi=(E-N_{\rm Ti}H_P)/2$ for each type of slab,

$$\Omega_S=\varphi_S-\frac{s}{2},\qquad \Omega_T=\varphi_T+\frac{s}{2}. \tag{8}$$

The factor $\tfrac12$ arises because one surplus or missing SrO unit is shared by two faces. Adding the two equations gives $\Omega_S+\Omega_T=\varphi_S+\varphi_T$, which is independent of the reservoirs: the potentials shift cost from one face to the other.

### The dividing line

Subtracting the two equations in (8),

$$\Omega_S-\Omega_T=s^*-s,\qquad s^*=\varphi_S-\varphi_T. \tag{9}$$

The line is $x+y=s^*$, parallel to both precipitation edges. For $s>s^*$ the difference is negative and SrO termination is favoured; for $s<s^*$ it is TiO$_2$ termination.

The constants follow from counting bonds. In the SrO-terminated slab each of the $n$ Ti atoms keeps its 6 bonds. A Sr atom has 4 oxygen neighbours in its own layer and 4 in each adjacent TiO$_2$ layer. With $n+1$ SrO layers and $2n$ contacts between layers, there are $4(n+1)+4(2n)=12n+4$ Sr–O bonds. Therefore

$$\varphi_S=\tfrac12\left[-6n\varepsilon_T-(12n+4)\varepsilon_S+n(6\varepsilon_T+12\varepsilon_S)\right]=-2\varepsilon_S=-1.2\ \text{eV}. \tag{10}$$

In the TiO$_2$-terminated slab each of the $n$ Sr atoms keeps its 12 bonds. A Ti atom has 4 oxygen neighbours in its own layer and 1 in each adjacent SrO layer, which gives $4(n+1)+2n=6n+4$ Ti–O bonds. Therefore

$$\begin{aligned}
\varphi_T&=\tfrac12\left[-(6n+4)\varepsilon_T-12n\varepsilon_S+(n+1)(6\varepsilon_T+12\varepsilon_S)\right]\\
&=\tfrac12\left(2\varepsilon_T+12\varepsilon_S\right)=\varepsilon_T+6\varepsilon_S=(1.7+3.6)\ \text{eV}=5.3\ \text{eV}.
\end{aligned} \tag{11}$$

The slab thickness has dropped out of both. The negative $\varphi_S$ is not a negative surface energy, since the term $-s/2$ in (8) is still to be added. The sum $\varphi_S+\varphi_T=\varepsilon_T+4\varepsilon_S=4.1$ eV is the cleavage cost found earlier.

The dividing line lies at

$$s^*=-(\varepsilon_T+8\varepsilon_S)=(-1.2-5.3)\ \text{eV}=-6.5\ \text{eV}, \tag{12}$$

or $-0.239$ hartree. This is inside the strip (4), and also inside the strip narrowed by Sr$_2$TiO$_4$. Within the region of the table, the line runs from $(x,y)=(-6.5,\,0)$ eV to the titanium-metal limit, where

$$y=\frac{-17.4+6.5}{2}\ \text{eV}=-5.45\ \text{eV},\qquad x=(-6.5+5.45)\ \text{eV}=-1.05\ \text{eV}.$$

From (8), the surface energies in eV per cell are

| Position | $s$ (eV) | $\Omega_S$ | $\Omega_T$ |
|---|---|---|---|
| SrO edge | $-6.0$ | $1.80$ | $2.30$ |
| Dividing line | $-6.5$ | $2.05$ | $2.05$ |
| TiO$_2$ edge | $-7.4$ | $2.50$ | $1.60$ |

On the line each face carries half the cleavage cost. One cell has an area of 16 Å$^2$, so 2.05 eV per cell corresponds to 2.05 J/m$^2$. The equality of the two figures is an accident of the chosen lattice constant, because 1 eV/Å$^2$ is 16.02 J/m$^2$.

A cut at fixed oxygen potential shows how the map is read. At $y=-2.0$ eV, SrTiO$_3$ is stable for $x$ between $-5.4$ and $-4.0$ eV, and the termination changes at $x=-4.5$ eV. At fixed $x$, more oxygen raises $s$ and so favours the SrO face. If the crystal coexists with solid SrO, however, $s$ is pinned at $H_S$ (or at $H_S-g$, in coexistence with Sr$_2$TiO$_4$, when that compound has $g>0$ and intervenes); a change in oxygen potential is then compensated by $x$, and the preference between these two faces does not change.

### When the line crosses the region

Let $t$ measure the position across the strip, from 0 at the SrO edge to 1 at the TiO$_2$ edge:

$$s=H_S-tD.$$

Let $a$ be $\Omega_S$ at $t=0$ and $b$ be $\Omega_T$ at $t=1$. These are the costs of each face in coexistence with its own oxide. As $t$ grows, $s$ falls, so by (8) $\Omega_S$ rises and $\Omega_T$ falls, each at the rate $D/2$:

$$\Omega_S=a+\frac{tD}{2},\qquad \Omega_T=b+\frac{(1-t)D}{2}.$$

Equating them,

$$a+\frac{tD}{2}=b+\frac D2-\frac{tD}{2}
\quad\Longrightarrow\quad
tD=b-a+\frac D2
\quad\Longrightarrow\quad
t^*=\frac12+\frac{b-a}{D}. \tag{13}$$

The line is strictly inside the strip when $0<t^*<1$, which is the condition

$$|a-b|<\frac D2. \tag{14}$$

Here $a=1.8$ eV and $b=1.6$ eV, so $|a-b|=0.2$ eV is below $D/2=0.7$ eV, and $t^*=0.5-0.2/1.4=0.36$. As $D\to0$ with $a\ne b$ fixed, (14) fails: for a barely stable perovskite, one of these two terminations is then favoured over the other throughout its narrow region.

## Comparison of the estimate with the solution

The estimate assumed $a=b$, for which (13) gives $t^*=1/2$. Its error follows from the same equation. Since $s=H_S-tD$,

$$s^*-s_{\rm est}=-D\left(t^*-\tfrac12\right)=a-b. \tag{15}$$

In the example this is $0.2$ eV: the line is at $-6.5$ eV instead of $-6.7$ eV, a shift of one seventh of the strip width. The estimated surface energy of about 2 eV agrees with 2.05 eV, because on the dividing line each face carries half the cleavage cost, whatever the values of $a$ and $b$.

The estimate can also fail qualitatively. Take $\varepsilon_T=1.9$ eV and $\varepsilon_S=0.5$ eV. Then $H_P=-(11.4+6.0)\ \text{eV}=-17.4$ eV as before, so the bulk region and the estimate $s_{\rm est}=-6.7$ eV are unchanged. Equations (10) and (11) now give $\varphi_S=-1.0$ eV and $\varphi_T=4.9$ eV, hence

$$s^*=-5.9\ \text{eV}.$$

This lies beyond the SrO edge at $-6.0$ eV. The face energies are $a=(-1.0+3.0)\ \text{eV}=2.0$ eV and $b=(4.9-3.7)\ \text{eV}=1.2$ eV; their difference of 0.8 eV exceeds $D/2=0.7$ eV. Between these two terminations, TiO$_2$ is favoured wherever SrTiO$_3$ is stable, although the estimate places a dividing line in the middle. Bulk formation energies alone therefore fix the region but not the termination.

Equations (8), (9) and (13)–(15) do not depend on the bond model. They hold equally for relaxed slab energies from a first-principles calculation, provided the slabs are thick enough and $H_P$ is computed consistently with them: an error $\delta$ in $H_P$ shifts $\varphi$ by $-N_{\rm Ti}\delta/2$, which grows with thickness. The sum $\varphi_S+\varphi_T$ is then the cleavage cost after relaxation. Equations (10)–(12) belong to the bond model. The comparison covers two stoichiometric layer terminations. A reconstruction with another SrO surplus has a different slope in $s$, and whether it lies below both faces has to be computed. In the bond model, partly filled SrO or TiO$_2$ top layers in a $2\times2$ cell break extra bonds and lie above both faces at their crossing. If a face also lacks oxygen, its energy depends on $y$ separately, and its boundaries with these two faces need no longer be parallel to the precipitation edges.
